# Ohmic friction and the thermal-to-tunnelling crossover temperature: a program that tests the result

```python
"""
Result under test: with Ohmic friction m*gamma*velocity, the temperature where a
bounce leaves the barrier-top path is T_c = hbar*mu/(2 pi k_B), with
mu = sqrt(omega_b^2 + gamma^2/4) - gamma/2.  For gamma = omega_b it is 0.618
times the undamped value.

Symbols: omega_b barrier angular frequency, gamma velocity damping rate,
nu first Matsubara angular frequency, V0 barrier height, L width in
V0*sech^2(q/L).  Reduced units in the tests: mass = omega_b = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import erfcx, gamma as gamma_function


def growth_rate(friction):
    return np.sqrt(1 + friction**2 / 4) - friction / 2


# ---------- explicit oscillator bath, diagonalized ----------
def bath_modes(curvature, friction, cutoff=np.inf, count=400):
    """Squared normal-mode frequencies of the particle plus its bath."""
    angle = (np.arange(count) + 0.5) * np.pi / (2 * count)
    freq = np.tan(angle)
    step = np.pi / (2 * count) / np.cos(angle)**2
    weight = 2 / np.pi * friction * step / (1 + (freq / cutoff)**2)
    hessian = np.diag(np.concatenate(([curvature + weight.sum()], freq**2)))
    hessian[0, 1:] = hessian[1:, 0] = -freq * np.sqrt(weight)
    return np.linalg.eigvalsh(hessian)


for friction in (0.3, 1.0, 2.5):
    modes = bath_modes(-1.0, friction)
    assert modes[0] < 0 < modes[1]
    assert abs(np.sqrt(-modes[0]) - growth_rate(friction)) < 1e-6
    classical = np.linalg.eigvals(np.array([[0, 1], [1, -friction]]))
    assert abs(max(classical.real) - growth_rate(friction)) < 1e-10
bath_ratio = np.sqrt(-bath_modes(-1.0, 1.0)[0])


def memory_growth_rate(friction, cutoff):
    """Growth rate for friction with exponential memory of rate cutoff."""
    return brentq(lambda z: z*z + friction*z*cutoff/(cutoff + z) - 1, 0, 1)


def harmonic_factor(beta_hw, friction):
    """Barrier-top quantum factor relative to a free damped particle."""
    nu = 2 * np.pi / beta_hw
    root = np.sqrt(1 + friction**2 / 4)
    upper, lower = (friction/2 + root) / nu, (friction/2 - root) / nu
    return (gamma_function(1 + upper) * gamma_function(1 + lower)
            / gamma_function(1 + friction / nu))


def log_sinh_ratio(y):
    return y + np.log1p(-np.exp(-2 * y)) - np.log(2 * y)


def bath_factor(beta_hw, friction):
    """The same factor from the normal modes of the explicit bath."""
    top, free = bath_modes(-1.0, friction), bath_modes(0.0, friction)
    x = beta_hw * np.sqrt(-top[0]) / 2
    y_top = beta_hw * np.sqrt(top[1:]) / 2
    y_free = beta_hw * np.sqrt(free[1:]) / 2
    change = np.sum(log_sinh_ratio(y_free) - log_sinh_ratio(y_top))
    return x / np.sin(x) * np.exp(change)


# ---------- nonlinear bounces in a cosine series ----------
HARMONICS = np.arange(15)
PHASE = 2 * np.pi * np.arange(96) / 96
COSINES = np.cos(np.outer(HARMONICS, PHASE))


def solve_bounce(nu, friction, potential, force, guess):
    """First-harmonic amplitude and action change divided by the period."""
    stiffness = (HARMONICS * nu)**2 + friction * HARMONICS * nu
    norm = np.where(HARMONICS == 0, 1, 2) / len(PHASE)

    def residual(coef):
        return stiffness * coef + norm * (COSINES @ force(coef @ COSINES))

    start = np.zeros(len(HARMONICS))
    start[:3] = guess
    coef = fsolve(residual, start, xtol=1e-13)
    assert np.max(np.abs(residual(coef))) < 1e-9
    action = np.sum(stiffness * coef**2) / 4 + np.mean(potential(coef @ COSINES))
    return coef[1], action


def polynomial_barrier(c3, c4):
    return (lambda q: -q**2/2 + c3*q**3/3 + c4*q**4/4,
            lambda q: -q + c3*q**2 + c4*q**3)


def sech_potential(q):
    return 0.5 * (1 / np.cosh(q)**2 - 1)


def sech_force(q):
    return -np.tanh(q) / np.cosh(q)**2


# name: potential, its gradient (called force), and the quadratic and cubic
# coefficients of that gradient.  The sides of the barrier named "flat-sided"
# fall more steeply than those of the parabola.
barriers = {
    "sech2": (sech_potential, sech_force, 0.0, 4 / 3),
    "skew": (*polynomial_barrier(0.5, 0.1), 0.5, 0.1),
    "flat-sided": (*polynomial_barrier(0.0, -0.2), 0.0, -0.2),
}
onsets = {}
for name, (potential, force, c3, c4) in barriers.items():
    for friction in (0.0, 1.0):
        mu = growth_rate(friction)
        lambda2 = 2 * mu**2 + 1
        B = c3**2 - c3**2 / (2 * lambda2) + 0.75 * c4
        side = -np.sign(B)
        nus, squares, lambdas, actions = [], [], [], []
        for offset in (0.01, 0.02, 0.03):
            nu = mu * (1 + side * offset)
            lambda1 = nu**2 + friction * nu - 1
            a2 = -lambda1 / B
            guess = [c3*a2/2, np.sqrt(a2), -c3*a2/(2*lambda2)]
            amplitude, action = solve_bounce(nu, friction, potential, force, guess)
            assert abs(amplitude) > 1e-3
            nus.append(nu)
            squares.append(amplitude**2)
            lambdas.append(lambda1)
            actions.append(action)
        lambdas, squares = np.array(lambdas), np.array(squares)
        onset = np.polyfit(squares, nus, 2)[-1]
        assert abs(onset - mu) < 2e-4
        onsets[name, friction] = onset
        amplitude_ratio = np.polyfit(lambdas, -squares * B / lambdas, 2)[-1]
        action_ratio = np.polyfit(
            lambdas, -8 * B * np.array(actions) / lambdas**2, 2)[-1]
        assert abs(amplitude_ratio - 1) < 0.01
        assert abs(action_ratio - 1) < 0.01
        if B > 0:  # just above the crossover the trial bounce must collapse
            amplitude, _ = solve_bounce(1.03*mu, friction, potential, force,
                                        [0, 0.1, 0])
            assert abs(amplitude) < 1e-5
bounce_ratio = onsets["sech2", 1.0] / onsets["sech2", 0.0]
assert abs(bounce_ratio - (np.sqrt(5) - 1) / 2) < 3e-4

# ---------- worked example: rough values for surface hydrogen transfer ----------
kB = const.k / const.e              # eV/K
hbar = const.hbar / const.e         # eV s
V0, hw = 0.40, 0.12                 # eV
T_hot, T_cold = 473.0, 173.0        # K
memory_energy, weak_energy = 0.05, 0.001  # eV
omega = hw / hbar
width_L = np.sqrt(2 * V0 * const.e / const.m_p) / omega
ratio = growth_rate(1.0)
T_free = hw / (2 * np.pi * kB)
T_damped = ratio * T_free

for T in (T_hot, T_cold):
    direct = bath_factor(hw / (kB * T), 1.0)
    assert abs(direct / harmonic_factor(hw / (kB * T), 1.0) - 1) < 1e-3


# ---------- undamped sech^2 barrier: transmission and thermal average ----------
# height = V0/(hbar omega_b), e = energy/V0, t = T/(undamped T_c)
def log_transmission(e, height):
    a = np.pi * np.sqrt(4 * height**2 - 0.25)
    b = 2 * np.pi * height * np.sqrt(e)
    exponent = 2 * (a - b + np.log1p(np.exp(-2*a)) - np.log1p(-np.exp(-2*b)))
    return -np.logaddexp(0, exponent)


def integrated_transmission(e, height):
    """Transmission from direct integration of the Schroedinger equation."""
    strength = 4 * height**2
    k = np.sqrt(strength * e)
    edge = 12.0
    wave = np.exp(1j * k * edge)
    sol = solve_ivp(
        lambda x, y: [y[1], (strength / np.cosh(x)**2 - k*k) * y[0]],
        (edge, -edge), [wave, 1j * k * wave], method="DOP853",
        rtol=1e-9, atol=1e-11)
    psi, slope = sol.y[:, -1]
    incoming = (psi + slope / (1j * k)) / 2
    return 1 / abs(incoming)**2


for e in (0.7, 1.05):
    formula = np.exp(log_transmission(e, V0 / hw))
    assert abs(integrated_transmission(e, V0 / hw) / formula - 1) < 1e-4


def thermal_factor(t, height):
    beta_V0 = 2 * np.pi * height / t
    lowest = max(1e-9, 1 - 15 / np.sqrt(beta_V0))
    e = np.linspace(lowest, 1 + 40 / beta_V0, 100001)
    integrand = np.exp(log_transmission(e, height) - beta_V0 * (e - 1))
    return beta_V0 * simpson(integrand, x=e)


def scaled_distance(t, height, friction):
    return (t**2 + friction*t - 1) * np.sqrt(2 * np.pi * height / t) / 2


def quartic_factor(t, height, friction):
    """Harmonic factor with the quartic term kept for the first harmonic."""
    z = scaled_distance(t, height, friction)
    return (harmonic_factor(2 * np.pi / t, friction)
            * np.sqrt(np.pi) * z * erfcx(z))


# The quartic formula is the leading term for high barriers at fixed z:
# its ratio to the thermal average must extrapolate to one.
heights = np.array([100.0, 400.0, 1600.0])
for z in (-1.0, 0.5, 1.0):
    quotients = []
    for height in heights:
        t = brentq(lambda s: scaled_distance(s, height, 0.0) - z, 0.3, 3.0)
        quotients.append(quartic_factor(t, height, 0.0)
                         / thermal_factor(t, height))
    assert abs(np.polyfit(heights**-0.5, quotients, 2)[-1] - 1) < 0.005

# Actual error of the formula for the example's barrier, without friction.
# T_match has the same T/T_c as the damped case at T_cold.
T_match = T_cold / ratio
averages, errors = {}, {}
for T in (T_hot, T_match, T_cold):
    averages[T] = thermal_factor(T / T_free, V0 / hw)
    errors[T] = quartic_factor(T / T_free, V0 / hw, 0.0) / averages[T] - 1
    # neglected terms are of relative order sqrt(k_B T/V0) near the crossover
    assert abs(errors[T]) < np.sqrt(kB * T / V0)
assert abs(errors[T_hot]) < 0.06


def width_estimate(friction):
    mu = growth_rate(friction)
    return 2 * np.sqrt(kB * mu * T_free / V0) / (1 + mu**2)


def width_from_bounce(friction):
    """Relative cooling below T_c at which the bounce gains one hbar of action."""
    mu = growth_rate(friction)

    def excess(s):
        nu = s * mu
        start = np.sqrt(1 - nu**2 - friction * nu)
        amplitude, action = solve_bounce(nu, friction, sech_potential,
                                         sech_force, [0, start, 0])
        assert abs(amplitude) > 1e-3
        return -action * 2 * V0 / (kB * s * mu * T_free) - 1

    return 1 - brentq(excess, 0.65, 0.95, xtol=1e-6)


widths = {g: width_from_bounce(g) for g in (0.0, 1.0)}
for g in widths:  # the estimate is leading order in a width of about 0.2
    assert abs(widths[g] / width_estimate(g) - 1) < 0.30

cutoff = memory_energy / hw
memory_ratio = memory_growth_rate(1.0, cutoff)
assert abs(np.sqrt(-bath_modes(-1.0, 1.0, cutoff)[0]) - memory_ratio) < 1e-6
weak_ratio = growth_rate(weak_energy / hw)


def rate_scale(T):
    return const.k * T / const.h * np.exp(-V0 / (kB * T))


def harmonic_at(T, friction):
    return harmonic_factor(hw / (kB * T), friction)


def quartic_at(T, friction):
    return quartic_factor(T / T_free, V0 / hw, friction)


print("RATIO OF CROSSOVER TEMPERATURES, gamma = omega_b")
print(f"formula: {ratio:.6f}")
print(f"explicit bath, unstable mode: {bath_ratio:.6f}")
print(f"onset of computed bounces: {bounce_ratio:.6f}")
print(f"if friction is 2*Gamma, Gamma = omega_b: {growth_rate(2.0):.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"barrier height V0: {V0:.2f} eV")
print(f"barrier quantum hbar*omega_b: {hw:.2f} eV")
print(f"omega_b = gamma: {omega:.3e} 1/s")
print(f"sech^2 width L for a proton: {width_L*1e9:.4f} nm")
print(f"temperatures of use: {T_hot:.0f} K and {T_cold:.0f} K")
print("CROSSOVER")
print(f"mu, damped: {ratio*omega:.3e} 1/s")
print(f"T_c undamped: {T_free:.1f} K")
print(f"T_c damped: {T_damped:.1f} K")
print(f"lowering: {T_free-T_damped:.1f} K")
print("HALF-WIDTH OF CROSSOVER (sech^2 barrier)")
for g, Tc, label in ((0.0, T_free, "undamped"), (1.0, T_damped, "damped")):
    print(f"{label}, estimate: {width_estimate(g)*Tc:.1f} K")
    print(f"{label}, computed bounce: {widths[g]*Tc:.1f} K")
print("BARRIER QUANTUM FACTOR (no unit)")
print(f"473 K undamped, harmonic: {harmonic_at(T_hot, 0.0):.3f}")
print(f"473 K undamped, quartic: {quartic_at(T_hot, 0.0):.3f}")
print(f"473 K undamped, sech^2 average: {averages[T_hot]:.3f}")
print(f"473 K damped, harmonic: {harmonic_at(T_hot, 1.0):.3f}")
print(f"473 K damped, quartic: {quartic_at(T_hot, 1.0):.3f}")
print(f"173 K undamped, quartic: {quartic_at(T_cold, 0.0):.1f}")
print(f"173 K undamped, sech^2 average: {averages[T_cold]:.1f}")
print(f"173 K damped, harmonic: {harmonic_at(T_cold, 1.0):.2f}")
print(f"173 K damped, quartic: {quartic_at(T_cold, 1.0):.2f}")
print("ERROR OF QUARTIC FORMULA, undamped")
print(f"at 473 K: {100*errors[T_hot]:.1f} %")
print(f"at 173 K: {100*errors[T_cold]:.1f} %")
print(f"at {T_match:.0f} K (T/T_c of damped 173 K): {100*errors[T_match]:.1f} %")
print("RATE SCALE (k_B T/h) exp(-V0/k_B T)")
print(f"at 473 K: {rate_scale(T_hot):.2e} 1/s")
print(f"at 173 K: {rate_scale(T_cold):.2e} 1/s")
print("OTHER FRICTION")
print(f"bath cutoff energy: {memory_energy:.3f} eV")
print(f"ratio with memory: {memory_ratio:.4f}")
print(f"T_c with memory: {memory_ratio*T_free:.1f} K")
print(f"weak friction hbar*gamma: {weak_energy*1000:.1f} meV")
print(f"ratio with weak friction: {weak_ratio:.4f}")
print(f"T_c with weak friction: {weak_ratio*T_free:.1f} K")
print("verified")
```

Output:

```
RATIO OF CROSSOVER TEMPERATURES, gamma = omega_b
formula: 0.618034
explicit bath, unstable mode: 0.618034
onset of computed bounces: 0.618035
if friction is 2*Gamma, Gamma = omega_b: 0.4142
EXAMPLE INPUTS (rough)
barrier height V0: 0.40 eV
barrier quantum hbar*omega_b: 0.12 eV
omega_b = gamma: 1.823e+14 1/s
sech^2 width L for a proton: 0.0480 nm
temperatures of use: 473 K and 173 K
CROSSOVER
mu, damped: 1.127e+14 1/s
T_c undamped: 221.6 K
T_c damped: 137.0 K
lowering: 84.7 K
HALF-WIDTH OF CROSSOVER (sech^2 barrier)
undamped, estimate: 48.4 K
undamped, computed bounce: 43.4 K
damped, estimate: 34.1 K
damped, computed bounce: 29.5 K
BARRIER QUANTUM FACTOR (no unit)
473 K undamped, harmonic: 1.479
473 K undamped, quartic: 1.456
473 K undamped, sech^2 average: 1.491
473 K damped, harmonic: 1.333
473 K damped, quartic: 1.325
173 K undamped, quartic: 48.0
173 K undamped, sech^2 average: 53.6
173 K damped, harmonic: 8.16
173 K damped, quartic: 6.21
ERROR OF QUARTIC FORMULA, undamped
at 473 K: -2.3 %
at 173 K: -10.4 %
at 280 K (T/T_c of damped 173 K): 0.1 %
RATE SCALE (k_B T/h) exp(-V0/k_B T)
at 473 K: 5.39e+08 1/s
at 173 K: 8.02e+00 1/s
OTHER FRICTION
bath cutoff energy: 0.050 eV
ratio with memory: 0.8488
T_c with memory: 188.1 K
weak friction hbar*gamma: 1.0 meV
ratio with weak friction: 0.9958
T_c with weak friction: 220.7 K
verified
```
